# Choosing order, cutoff radii and division guard in the cluster-correlation expansion: a program that tests the result

```python
# Cluster-correlation expansion (CCE) of the Hahn echo of a spin 1/2 in a spin-1/2 bath.
# H+- = +-(1/2) sum A_i Iz_i + sum b_ij (2 IzIz - IxIx - IyIy);  U+- = exp(-i H+- tau)
# L = Tr[rho U-^+ U+^+ U- U+];  L_C: spins of C only;  l_C = L_C / prod_{D proper in C} l_D
# L^(M) = prod_{|C|<=M} l_C = prod L_D^e, e = (-1)^(M-m) binom(N-m-1, M-m), m = |D|.
# Tested: reduction to L, pair closed form, exponents e, l_C = 1 for disconnected C,
# ln l_C = O(lambda^p) with p = 2 ceil(|C|/2) for b -> lambda b, tails R^-5 (bath radius)
# and r_d^-3 (pair distance), poles |tau - tau*|^(2e) at zeros of a pair signal.
# Units: nm, microsecond, rad/us; small models are dimensionless.
import numpy as np
from itertools import combinations
from functools import lru_cache, reduce
from math import comb, pi, ceil
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy import constants as sc

SX = np.array([[0, .5], [.5, 0]]); SY = np.array([[0, -.5j], [.5j, 0]])
SZ = np.diag([.5, -.5]); SP = np.array([[0., 1.], [0., 0.]])
def site(op, k, n): return np.kron(np.kron(np.eye(2**k), op), np.eye(2**(n-k-1)))
@lru_cache(None)
def pair_op(n, i, j):
    ff = site(SP, i, n) @ site(SP.T, j, n)
    return 2*site(SZ, i, n) @ site(SZ, j, n) - 0.5*(ff + ff.T)
def parts(A, b, C):
    n = len(C); V = np.zeros((2**n, 2**n))
    for i, j in combinations(range(n), 2): V += b[C[i], C[j]]*pair_op(n, i, j)
    return 0.5*sum(A[c]*site(SZ, k, n) for k, c in enumerate(C)), V
def echo(A, b, C, taus):
    h, V = parts(A, b, C); (ep, vp), (em, vm) = np.linalg.eigh(V+h), np.linalg.eigh(V-h)
    out = []
    for t in taus:
        up = (vp*np.exp(-1j*ep*t)) @ vp.T; um = (vm*np.exp(-1j*em*t)) @ vm.T
        out.append(np.vdot(up @ um, um @ up)/len(ep))
    out = np.array(out); assert np.all(abs(out.imag) < 1e-12)
    return out.real
def subsets(C, top): return [D for m in range(1, top+1) for D in combinations(C, m)]
def signals(A, b, taus): return {C: echo(A, b, C, taus) for C in subsets(range(len(A)), len(A))}
def connected(C, adj):
    seen, stack = {C[0]}, [C[0]]
    while stack:
        u = stack.pop()
        for v in C:
            if v not in seen and adj[u, v]: seen.add(v); stack.append(v)
    return len(seen) == len(C)
def correlations(L, adj=None, guard=0.0):
    l = {}
    for C in sorted(L, key=len):
        if adj is not None and not connected(C, adj): continue
        sub = [D for D in subsets(C, len(C)-1) if D in l]
        val = L[C]/np.prod([l[D] for D in sub], axis=0) if sub else L[C].copy()
        for D in sub: val = np.where(abs(L[D]) < guard, 1.0, val)
        l[C] = val
    return l
def order(l, M): return np.prod([v for C, v in l.items() if len(C) <= M], axis=0)
def expo(N, M, m): return 1 if m == N else (-1)**(M-m)*comb(N-m-1, M-m)
def additive(L, N, M): return expo(N, M, 0) + sum(expo(N, M, len(C))*v for C, v in L.items() if len(C) <= M)
def depth(D, b, t):
    return D*D*b*b*t**4/16*np.sinc(np.sqrt(D*D+4*b*b)*t/(4*pi))**4
def sym(n, d):
    b = np.zeros((n, n))
    for (i, j), v in d.items(): b[i, j] = b[j, i] = v
    return b
def full_echo(A, b, t):  # electron plus bath, explicit pi_x pulse, returns 2<Sx>, 2<Sy>
    n = len(A)+1; o = lambda s, k: site(s, k, n)
    H = sum(A[i]*o(SZ, 0) @ o(SZ, i+1) for i in range(n-1)).astype(complex)
    for i, j in combinations(range(n-1), 2):
        H += b[i, j]*(2*o(SZ, i+1)@o(SZ, j+1) - o(SX, i+1)@o(SX, j+1) - o(SY, i+1)@o(SY, j+1))
    W = expm(-1j*H*t) @ expm(-1j*pi*o(SX, 0)) @ expm(-1j*H*t)
    r = W @ np.kron(0.5*np.eye(2)+SX, np.eye(2**(n-1))/2**(n-1)) @ W.conj().T
    return 2*np.trace(r @ o(SX, 0)).real, 2*np.trace(r @ o(SY, 0)).real

# pair closed form
for D, bb, t in [(1.3, .4, 2.), (2., 1., 2.1), (-5., .7, 3.3), (.1, -2., 1.2)]:
    ref = 1-16*D*D*bb*bb/(D*D+4*bb*bb)**2*np.sin(np.sqrt(D*D+4*bb*bb)*t/4)**4
    num = echo([.3+D, .3], sym(2, {(0, 1): bb}), (0, 1), [t])[0]
    assert abs(num-ref) < 1e-12 and abs(1-depth(D, bb, t)-num) < 1e-12
# two uncoupled components {0,1,2},{3,4}
A5 = np.array([3., -1., 1.5, -3.5, .2]); t5 = 1.5
b2 = sym(5, {(0, 1): .9, (1, 2): -.7, (0, 2): .5, (3, 4): 1.1})
L = signals(A5, b2, [t5]); l = correlations(L); sx, sy = full_echo(A5, b2, t5)
dis = max(abs(v[0]-1) for C, v in l.items() if not connected(C, b2 != 0))
assert dis < 1e-11 and abs(sy) < 1e-12 and abs(order(l, 3)[0]-sx) < 1e-11
assert abs(order(correlations(L, b2 != 0), 3)[0]-sx) < 1e-11 and abs(order(l, 2)[0]-sx) > 1e-5
add3 = additive(L, 5, 3)[0]; La, Lb = L[(0, 1, 2)][0], L[(3, 4)][0]
assert abs(sx-add3-(La-1)*(Lb-1)) < 1e-11
print("model A =", A5.tolist(), "tau =", t5, "(dimensionless)")
print("split bath b01,b12,b02,b34 =", b2[0, 1], b2[1, 2], b2[0, 2], b2[3, 4])
print(f"split: 2<Sx> {sx:.8f} CCE2 {order(l,2)[0]:.8f} CCE3 {order(l,3)[0]:.8f}")
print(f"split: La {La:.6f} Lb {Lb:.6f} additive3 {add3:.6f} max|l_disc-1| {dis:.0e}")

# Taylor coefficients in lambda by nilpotent block exponentials
K = 7
def log_series(C, A, b, pol, t, B=None, w=0.0):
    h, V = parts(A, b, C); n = len(C); d = 2**n; z = w*sum(site(SZ, k, n) for k in range(n))
    if B is not None: h = h + 0.5*sum(B[c]*site(SX, k, n) for k, c in enumerate(C))
    NV = np.kron(np.eye(K, k=1), V)
    up = expm(-1j*t*(np.kron(np.eye(K), z+h)+NV)); um = expm(-1j*t*(np.kron(np.eye(K), z-h)+NV))
    W = um.conj()[:d] @ up.conj() @ um @ up
    rho = reduce(np.kron, [np.array([pol[c], 1-pol[c]]) for c in C])
    a = [np.sum(rho*np.diag(W[:, k*d:(k+1)*d])) for k in range(K)]; f = np.zeros(K, complex)
    for k in range(1, K): f[k] = (k*a[k]-sum(j*f[j]*a[k-j] for j in range(1, k)))/(k*a[0])
    return f
def mobius(F, C): return sum((-1)**(len(C)-len(D))*F[D] for D in subsets(C, len(C)))
ball = sym(5, dict(zip(combinations(range(5), 2), [.9, .5, -1.2, .8, -.7, 1.3, .6, -1., 1.4, 1.1])))
pol = [.9, .2, .7, .4, .65]
print("series b_ij (i<j) =", ball[np.triu_indices(5, 1)].tolist()); print("series P(up) =", pol)
F = {C: log_series(C, A5, ball, pol, t5) for C in subsets(range(5), 5)}
for n in range(2, 6):
    p = 2*ceil(n/2); g = [abs(mobius(F, C)) for C in combinations(range(5), n)]
    low = max(max(x[1:p].max(), x[1::2].max()) for x in g)
    assert low < 1e-10 and g[0][p] > 1e-6
    print(f"|C|={n}: p={p} |coef_p| of first cluster {g[0][p]:.3e}, forbidden coefs < {low:.0e}")
Bps, wz = [1.2, -.8, 2.], 1.7
g = abs(mobius({C: log_series(C, A5, ball, pol, t5, Bps, wz) for C in subsets(range(3), 3)}, (0, 1, 2)))
assert g[1] < 1e-10 and max(g[2], g[3]) > 1e-6
print(f"control B={Bps} w={wz}: triple |coef| 1,2,3 = {g[1]:.0e} {g[2]:.3e} {g[3]:.3e}")

# poles: pair (0,1) with b=1, Delta=2(1+eps)
bp = sym(5, {(0, 1): 1., (0, 2): .3, (1, 2): -.1, (0, 3): .1, (1, 3): .4, (0, 4): -.25, (1, 4): .15,
             (2, 3): .1, (3, 4): .2, (2, 4): .05})
Ap = lambda e: np.array([1+e, -1-e, 4., -5., 7.])
ts = pi/2/(np.sqrt(8.)/4); tt = [ts+1e-4, ts+2e-4]
print("pole model A =", Ap(0.).tolist()); print("pole b_ij =", bp[np.triu_indices(5, 1)].tolist())
L = signals(Ap(0.), bp, tt); l = correlations(L); ex = full_echo(Ap(0.), bp, tt[0])[0]
slope = lambda v: np.log(abs(v[1]/v[0]))/np.log(2)
sl = [slope(order(l, M)) for M in range(2, 6)]
for M, s in zip(range(2, 6), sl): assert abs(s-2*expo(5, M, 2)) < 0.05
assert abs(order(l, 5)[0]-ex) < 1e-10
print(f"tau* = {ts:.6f}; slopes M=2..5:", " ".join(f"{s:.3f}" for s in sl))
bq = bp.copy(); bq[4, :2] = 0; bq[:2, 4] = 0; Lq = signals(Ap(0.), bq, tt)
n3 = sum(connected((0, 1, k), bq != 0) for k in (2, 3, 4))
sq = [slope(order(correlations(Lq, a), 3)) for a in (bq != 0, None)]
assert all(abs(s-2*(1-n3)) < 0.05 for s in sq)
print(f"b04=b14=0: n3={n3}, CCE3 slope connected {sq[0]:.3f}, all subsets {sq[1]:.3f}")
guard = 1e-3; lg = correlations(L, guard=guard); assert abs(order(lg, 5)[0]-ex) > 1e-4
print(f"tau*+1e-4: L01 {L[(0,1)][0]:.3e} exact {ex:.6f} CCE3 {order(l,3)[0]:.3e} CCE5 {order(l,5)[0]:.6f}")
print(f"guard {guard}: CCE3 {order(lg,3)[0]:.3e} CCE5 {order(lg,5)[0]:.3e}")
print(f"additive M=3 {additive(L,5,3)[0]:.6f} M=4 {additive(L,5,4)[0]:.6f}")
for e in (.1, .03, .01):
    D = 2*(1+e); L = signals(Ap(e), bp, [2*pi/np.sqrt(D*D+4)]); c3 = order(correlations(L), 3)[0]
    assert abs(L[(0, 1)][0]-((D*D-4)/(D*D+4))**2) < 1e-12
    print(f"eps={e}: min L01 {L[(0,1)][0]:.3e} CCE3 {c3:.3e} exact {L[(0,1,2,3,4)][0]:.5f}")
assert abs(c3) > 1

# proton lattice model
gp = sc.physical_constants['proton gyromag. ratio'][0]; ge = sc.physical_constants['electron gyromag. ratio'][0]
a = sc.mu_0/(4*pi)*ge*gp*sc.hbar*1e21; d = sc.mu_0/(4*pi)*gp*gp*sc.hbar*1e21
a0 = 0.25; dens = a0**-3; rex = 2; tau = 2.0
print(f"a = {a:.5f} nm^3 rad/us, d = {d:.5e} nm^3 rad/us")
print(f"a0 = {a0} nm, n = {dens:.0f} nm^-3, empty radius {rex*a0} nm, d/a0^3 = {d*dens:.5f} rad/us")
sq2 = lambda x: np.einsum('...i,...i', x, x)
def hyper(x): r2 = sq2(x); return a*dens*(3*x[..., 2]**2/r2-1)/(r2*np.sqrt(r2))
def dip(v): r2 = sq2(v); return d*dens*(1-3*v[..., 2]**2/r2)/(2*r2**1.5)
cube = np.array([[x, y, z] for x in (2.5, 3.5) for y in (.5, 1.5) for z in (1.5, 2.5)])
Ac = hyper(cube); bc = sym(8, {(i, j): dip(cube[i]-cube[j]) for i, j in combinations(range(8), 2)})
tc = [2., 10., 30.]; L = signals(Ac, bc, tc); l = correlations(L); ex = L[tuple(range(8))]
print("cube corner (nm)", (cube[0]*a0).tolist(), "A (rad/us):"); print(np.round(Ac, 3).tolist())
print("cube tau (us)", tc, "exact L", " ".join(f"{x:.8f}" for x in ex))
err = {}
for M in range(2, 9):
    closed = np.prod([v**float(expo(8, M, len(C))) for C, v in L.items() if len(C) <= M], axis=0)
    assert np.all(abs(closed/order(l, M)-1) < 1e-8)
    err[M] = order(l, M)-ex; print(f"M={M}: L^(M)-L =", " ".join(f"{x:+.2e}" for x in err[M]))
assert abs(err[4][0]) < abs(err[2][0]) and np.all(abs(err[8]) < 1e-12)
for r2 in (1, 2):
    v = order(correlations(L, sq2(cube[:, None]-cube[None]) <= r2), 4)-ex
    print(f"M=4 connected, r_d={a0*r2**.5:.3f} nm: err", " ".join(f"{x:+.2e}" for x in v))
def ball_pts(R):
    g1 = np.arange(-R-1, R+1)+.5; x = np.stack(np.meshgrid(g1, g1, g1), -1).reshape(-1, 3)
    return x[(sq2(x) < R*R) & (sq2(x) > rex**2)]
def vectors(r1, r2):  # symmetry-distinct lattice vectors r1<|v|<=r2, with multiplicity
    g1 = np.arange(-r2, r2+1); v = abs(np.stack(np.meshgrid(g1, g1, g1), -1).reshape(-1, 3))
    v = v[(sq2(v) > r1*r1) & (sq2(v) <= r2*r2)]; v[:, :2] = np.sort(v[:, :2], axis=1)
    u, m = np.unique(v, axis=0, return_counts=True); return u.astype(float), m
def pair_list(R, rd):
    x = ball_pts(R); Ax = hyper(x); out = []
    for v, m in zip(*vectors(0, rd)):
        y = x+v; k = (sq2(y) < R*R) & (sq2(y) > rex**2); out.append((Ax[k]-hyper(y[k]), dip(v), m/2))
    return out
def decay(pl, t): return sum(-w*np.log1p(-depth(D, b, t)).sum() for D, b, w in pl)
def tensors(rd, t):
    v, m = vectors(0, rd); b = dip(v); h = m*b*b*t**4/16*np.sinc(b*t/(2*pi))**4*a0**2
    return (h*v[:, 2]**2).sum(), (h*(v[:, 0]**2+v[:, 1]**2)).sum()/2
def tail_R(R, rd):
    Tz, Tx = tensors(rd, tau); return 2*pi*dens*a*a*(36*Tz+48*Tx)/(35*(R*a0)**5)
big = ball_pts(42); Ab = hyper(big); G = (Ab**2*tau**4/16*np.sinc(Ab*tau/(4*pi))**4).sum()
def tail_d(rd): return 4*pi*dens*d*d*G/(15*(rd*a0)**3)
s = 0.
for v, m in zip(*vectors(0, 2)):
    q = sq2(big+v/2); k = (q > 400) & (q <= 1600)
    s += -m/2*np.log1p(-depth(Ab[k]-hyper(big[k]+v), dip(v), tau)).sum()
pr = tail_R(20, 2)-tail_R(40, 2); assert abs(s/pr-1) < 0.05  # lattice-shell noise, O((r_d/R)^2)
print(f"tau = {tau} us, (a tau)^(1/3) = {(a*tau)**(1/3):.3f} nm, G = {G:.2f} us^2")
print(f"shell R {20*a0}-{40*a0} nm, r_d {2*a0} nm: sum {s:.4e} law {pr:.4e}")
x = ball_pts(16); Ax = hyper(x); rx = sq2(x); s = 0.
for v, m in zip(*vectors(12, 16)):
    y = x+v; ry = sq2(y); w = (rx < ry)+0.5*(rx == ry)
    s += -m*(w*np.log1p(-depth(Ax-hyper(y), dip(v), tau))).sum()
pr = tail_d(12)-tail_d(16); assert abs(s/pr-1) < 0.06  # shell noise, O(a tau/r_d^3)
print(f"shell r_d {12*a0}-{16*a0} nm: sum {s:.4e} law {pr:.4e}")
Tz, Tx = tensors(3, tau); print(f"r_d={3*a0} nm: T_par {Tz:.4e}, T_perp {Tx:.4e} nm^2 us^2")
for R in (4, 8, 12, 16):
    print(f"R={R*a0:.2f} nm r_d={3*a0} nm: -lnL2 {decay(pair_list(R,3),tau):.5f} tail law {tail_R(R,3):.2e}")
for rd in (1, 2, 4, 6, 8):
    print(f"R={16*a0} nm r_d={rd*a0:.2f} nm: -lnL2 {decay(pair_list(16,rd),tau):.5f} tail law {tail_d(rd):.2e}")
pl = pair_list(12, 4); te = brentq(lambda t: decay(pl, t)-1, 0.2, 8., xtol=1e-6)
print(f"CCE-2 1/e time 2tau = {2*te:.3f} us (R={12*a0} nm, r_d={4*a0} nm)")
print("PASS")
```

It prints:

```
model A = [3.0, -1.0, 1.5, -3.5, 0.2] tau = 1.5 (dimensionless)
split bath b01,b12,b02,b34 = 0.9 -0.7 0.5 1.1
split: 2<Sx> 0.09205813 CCE2 0.05063566 CCE3 0.09205813
split: La 0.398494 Lb 0.231015 additive3 -0.370491 max|l_disc-1| 1e-15
series b_ij (i<j) = [0.9, 0.5, -1.2, 0.8, -0.7, 1.3, 0.6, -1.0, 1.4, 1.1]
series P(up) = [0.9, 0.2, 0.7, 0.4, 0.65]
|C|=2: p=2 |coef_p| of first cluster 1.190e+00, forbidden coefs < 2e-15
|C|=3: p=4 |coef_p| of first cluster 1.052e+00, forbidden coefs < 1e-14
|C|=4: p=4 |coef_p| of first cluster 2.882e-01, forbidden coefs < 5e-14
|C|=5: p=6 |coef_p| of first cluster 6.141e+00, forbidden coefs < 2e-13
control B=[1.2, -0.8, 2.0] w=1.7: triple |coef| 1,2,3 = 4e-15 3.028e+00 6.945e+00
pole model A = [1.0, -1.0, 4.0, -5.0, 7.0]
pole b_ij = [1.0, 0.3, 0.1, -0.25, -0.1, 0.4, 0.15, 0.1, 0.05, 0.2]
tau* = 2.221441; slopes M=2..5: 2.000 -4.000 2.000 0.000
b04=b14=0: n3=2, CCE3 slope connected -2.000, all subsets -2.000
tau*+1e-4: L01 1.000e-08 exact 0.302863 CCE3 3.846e+13 CCE5 0.302863
guard 0.001: CCE3 8.336e-09 CCE5 8.329e-09
additive M=3 0.513604 M=4 0.268237
eps=0.1: min L01 9.029e-03 CCE3 5.062e+01 exact 0.30383
eps=0.03: min L01 8.732e-04 CCE3 5.056e+03 exact 0.30301
eps=0.01: min L01 9.900e-05 CCE3 3.918e+05 exact 0.30289
a = 0.49678 nm^3 rad/us, d = 7.54737e-04 nm^3 rad/us
a0 = 0.25 nm, n = 64 nm^-3, empty radius 0.5 nm, d/a0^3 = 0.04830 rad/us
cube corner (nm) [0.625, 0.125, 0.375] A (rad/us):
[-0.281, 0.329, -0.336, 0.152, -0.304, 0.0, -0.277, -0.032]
cube tau (us) [2.0, 10.0, 30.0] exact L 0.99816883 0.66721548 0.42668339
M=2: L^(M)-L = -6.43e-06 -2.47e-02 -1.83e-01
M=3: L^(M)-L = +6.12e-09 +2.36e-03 +7.46e-01
M=4: L^(M)-L = +9.04e-11 -9.61e-05 -2.08e-01
M=5: L^(M)-L = -1.75e-12 -1.47e-04 +4.02e-02
M=6: L^(M)-L = +1.25e-13 +3.40e-05 +5.42e-02
M=7: L^(M)-L = -2.94e-14 -2.44e-06 -2.01e-02
M=8: L^(M)-L = +1.11e-16 +0.00e+00 -5.55e-17
M=4 connected, r_d=0.250 nm: err +3.02e-07 +1.33e-03 -1.58e-01
M=4 connected, r_d=0.354 nm: err +9.04e-11 -9.61e-05 -2.08e-01
tau = 2.0 us, (a tau)^(1/3) = 0.998 nm, G = 207.42 us^2
shell R 5.0-10.0 nm, r_d 0.5 nm: sum 1.4370e-05 law 1.4308e-05
shell r_d 3.0-4.0 nm: sum 1.3794e-04 law 1.3564e-04
r_d=0.75 nm: T_par 3.4798e-04, T_perp 1.1539e-04 nm^2 us^2
R=1.00 nm r_d=0.75 nm: -lnL2 0.32157 tail law 5.12e-02
R=2.00 nm r_d=0.75 nm: -lnL2 0.39401 tail law 1.60e-03
R=3.00 nm r_d=0.75 nm: -lnL2 0.39579 tail law 2.11e-04
R=4.00 nm r_d=0.75 nm: -lnL2 0.39599 tail law 5.00e-05
R=4.0 nm r_d=0.25 nm: -lnL2 0.33679 tail law 4.05e-01
R=4.0 nm r_d=0.50 nm: -lnL2 0.37727 tail law 5.07e-02
R=4.0 nm r_d=1.00 nm: -lnL2 0.40218 tail law 6.33e-03
R=4.0 nm r_d=1.50 nm: -lnL2 0.40628 tail law 1.88e-03
R=4.0 nm r_d=2.00 nm: -lnL2 0.40732 tail law 7.92e-04
CCE-2 1/e time 2tau = 5.360 us (R=3.0 nm, r_d=1.0 nm)
PASS
```
